\section*{Energy transfer from boron to arsenic, directly and through silicon}

\section*{Problem}

A boron-11 atom with kinetic energy $E$ flies through silicon that contains arsenic. It can reach an arsenic-75 atom in two ways. In the first it strikes the arsenic atom directly and head-on. In the second it strikes a silicon-28 atom head-on, and this silicon atom then strikes the arsenic atom head-on.

(a) What fraction of $E$ does the arsenic atom receive in each case?

(b) For which masses of the intermediate atom does the two-step route deliver more than the direct one, and which mass is best?

(c) For $E=1000$ eV and a silicon--arsenic distance of 2.35 angstrom, how well must the three atoms be aligned for the answer to (a) to hold, and how much do binding and electronic drag change it?

In (a) and (b) the struck atoms are free and at rest, the collisions are elastic and non-relativistic, and each collision is over before the next begins. The masses of boron, the intermediate atom and arsenic are $a$, $m$ and $b$. The algebra is in atomic units, but only mass ratios enter the fractions, so the mass numbers 11, 28 and 75 may be inserted directly.

\section*{A first estimate by scaling}

Suppose first that the striking atom is much lighter than the struck one, $a\ll b$. If the momenta exchanged are of order $p=au$, where $u$ is the initial speed, the heavy atom takes an energy of order $p^2/2b$. This is small compared with the initial energy $p^2/2a$. The light atom therefore keeps nearly all its speed, and since it cannot pass through the heavy atom in a head-on collision, it turns back. Its momentum changes from $au$ to about $-au$, and the heavy atom receives $2au$. The fraction of the energy passed on is
\begin{equation}
k_{\rm direct}\approx\frac{(2au)^2/2b}{au^2/2}=\frac{4a}{b}.
\end{equation}
If an intermediate atom satisfies $a\ll m\ll b$, the same argument applies twice:
\begin{equation}
k_{\rm chain}\approx\frac{4a}{m}\,\frac{4m}{b}=\frac{16a}{b}.
\end{equation}
The intermediate mass cancels, and the chain delivers four times as much as the direct collision. The reason is that each rebound doubles the momentum handed on, and energy goes as momentum squared.

For the given masses the estimates are $4\cdot11/75=0.59$ and $16\cdot11/75=2.35$. The second is impossible, because no atom can receive more than the whole energy. The estimate suggests that the intermediate atom helps, but the masses are too close together for it to say by how much.

\section*{Exact solution}

\subsection*{One collision}

Let an atom of mass $a$ and velocity $\mathbf u$ strike an atom of mass $b$ at rest. Afterwards their velocities are $\mathbf u'$ and $\mathbf v$. Conservation of momentum and energy gives
\begin{align}
a\mathbf u&=a\mathbf u'+b\mathbf v,\\
a u^2&=a u'^2+b v^2,
\end{align}
where the common factor $1/2$ has been dropped from the energies. The first equation gives $\mathbf u'=\mathbf u-(b/a)\mathbf v$. Inserted into the second, this yields
\begin{equation}
au^2=au^2-2b\,\mathbf u\cdot\mathbf v+\frac{b^2}{a}v^2+bv^2 .
\end{equation}
The terms $au^2$ cancel. Let $\varphi$ be the angle between $\mathbf v$ and $\mathbf u$, so that $\mathbf u\cdot\mathbf v=uv\cos\varphi$. Division by $bv$ removes the root $v=0$, which describes no collision, and leaves
\begin{equation}
2u\cos\varphi=\frac{a+b}{a}\,v,
\qquad
v=\frac{2a}{a+b}\,u\cos\varphi .
\end{equation}
The fraction of the energy received by the struck atom is therefore
\begin{equation}
\frac{bv^2}{au^2}=k(a,b)\cos^2\varphi,
\qquad
k(a,b)=\frac{4ab}{(a+b)^2}.
\label{eq:k}
\end{equation}
The forces between the atoms decide the angle $\varphi$ for a given sideways offset, but they do not enter $k$. Since $\cos^2\varphi\le1$, the head-on value $k(a,b)$ is the most that a single elastic collision can pass on. A chain that delivers more than $k(a,b)$ thus beats every direct collision, whatever its offset.

For a head-on collision, $\varphi=0$, and the striking atom is left with
\begin{equation}
u'=u-\frac ba\,\frac{2a}{a+b}u=\frac{a-b}{a+b}\,u .
\label{eq:striker}
\end{equation}
It turns back if it is lighter than its target, stops if the masses are equal, and continues forward if it is heavier.

\subsection*{The two fractions}

The direct collision gives
\begin{equation}
k(11,75)=\frac{4\cdot11\cdot75}{86^2}=\frac{3300}{7396}=0.446 .
\end{equation}
In the chain, the silicon atom carries the fraction $k(a,m)$ of $E$ to the arsenic atom and hands on the fraction $k(m,b)$ of that. The fractions multiply:
\begin{equation}
F(m)=k(a,m)\,k(m,b)=\frac{16\,a\,b\,m^2}{(a+m)^2(m+b)^2}.
\label{eq:F}
\end{equation}
For silicon,
\begin{equation}
F(28)=\frac{1232}{1521}\cdot\frac{8400}{10609}
=0.8100\cdot0.7918=0.641 .
\end{equation}
The arsenic atom receives about 45 percent directly and about 64 percent through silicon, which is larger by a factor of 1.44.

\subsection*{Is the sequence really finished?}

The product in \eqref{eq:F} is the final answer only if no later collision changes the energy of the arsenic atom. The velocities settle this. By \eqref{eq:striker}, boron leaves the first collision with
\begin{equation}
\frac{11-28}{39}\,u=-0.436\,u .
\end{equation}
Silicon leaves it with $(22/39)u$ and is then turned back by arsenic:
\begin{equation}
\frac{28-75}{103}\cdot\frac{22}{39}\,u=-0.257\,u .
\end{equation}
Arsenic moves forward with
\begin{equation}
\frac{56}{103}\cdot\frac{22}{39}\,u=0.307\,u .
\end{equation}
Boron retreats faster than silicon, so silicon does not catch it, and arsenic moves away from both. There is no third collision.

For $E=1000$ eV the final energies are 190.0 eV for boron, 168.7 eV for silicon and 641.3 eV for arsenic, which add up to 1000 eV. In the direct collision arsenic gets 446.2 eV and boron keeps 553.8 eV. The direct collision leaves more than half the energy in a light atom that flies back. In the chain, the two atoms that fly back keep only 359 eV between them.

The momenta show the same thing. In units of $u$ times one mass unit, the total is 11 throughout. After the direct collision boron carries $11\,(11-75)/86=-8.2$, so arsenic carries 19.2. After the chain, boron and silicon together carry $-4.8-7.2=-12.0$, and arsenic carries 23.0. More momentum goes backward, and more must therefore go forward.

\subsection*{Which intermediate masses help}

It is simplest to compare the final velocities of arsenic. Their ratio, chain over direct, is
\begin{equation}
R=\frac{\dfrac{2a}{a+m}\,\dfrac{2m}{m+b}}{\dfrac{2a}{a+b}}
=\frac{2m(a+b)}{(a+m)(m+b)} .
\end{equation}
Subtract 1 and put everything over the common denominator. The numerator becomes
\begin{align}
2ma+2mb-(am+ab+m^2+mb)
&=am+mb-ab-m^2\nonumber\\
&=(m-a)(b-m),
\end{align}
so that
\begin{equation}
R-1=\frac{(m-a)(b-m)}{(a+m)(m+b)} .
\label{eq:gain}
\end{equation}
The denominator is positive. The two-collision sequence therefore delivers more than the direct collision exactly when $m$ lies between $a$ and $b$. At $m=a$ or $m=b$ there is neither gain nor loss, because one of the two collisions is then between equal masses and passes on all the energy. For silicon,
\begin{equation}
R-1=\frac{17\cdot47}{39\cdot103}=0.199,
\end{equation}
and $R^2=1.199^2=1.44$ is the energy ratio found above.

An intermediate atom heavier than arsenic should do harm. For a hypothetical mass of 120, numerical integration of Newton's equations for the three atoms gives arsenic 0.291 of the energy, less than the direct 0.446, as the sign of \eqref{eq:gain} requires.

Two remarks on later collisions are needed. If $m$ lies between the outer masses but close to $a$, the intermediate atom may come back fast enough to hit the retreating boron from behind. Being the heavier of the two, it still moves backward after that hit, so it does not return to arsenic, and $F$ remains the fraction that arsenic receives. If instead $m<a$, boron continues forward after the first collision and can meet the returning intermediate atom again, which may then strike arsenic a second time. Equation \eqref{eq:gain} describes only the first two collisions of such a motion, not its final outcome.

\subsection*{The best intermediate mass}

Take the square root of \eqref{eq:F} and divide numerator and denominator by $m$:
\begin{equation}
\sqrt{F}=\frac{4m\sqrt{ab}}{(a+m)(m+b)}
=\frac{4\sqrt{ab}}{a+b+m+ab/m}.
\end{equation}
Only $m+ab/m$ depends on $m$. Completing the square gives
\begin{equation}
m+\frac{ab}{m}=\left(\sqrt m-\sqrt{\frac{ab}{m}}\right)^2+2\sqrt{ab},
\end{equation}
which is smallest when the bracket vanishes, at $m=\sqrt{ab}$. The denominator is then $a+b+2\sqrt{ab}=(\sqrt a+\sqrt b)^2$, and
\begin{equation}
F_{\max}=\frac{16ab}{(\sqrt a+\sqrt b)^4}.
\label{eq:max}
\end{equation}
For boron and arsenic the best mass is $\sqrt{11\cdot75}=28.72$, with $F_{\max}=0.6415$. Silicon-28, with 0.6413, is almost at the optimum. The best mass is the geometric mean because it makes the two mass ratios equal, $m/a=b/m$: the mismatch is divided evenly between the collisions.

\section*{Comparison of the estimate and the exact result}

The exact fractions can be written as the scaling estimates times correction factors:
\begin{align}
k(a,b)&=\frac{4a}{b}\,\frac{1}{(1+a/b)^2},\\
F(m)&=\frac{16a}{b}\,\frac{1}{(1+a/m)^2(1+m/b)^2}.
\end{align}
The factors tend to 1 when the masses are widely separated, which confirms the estimate in its own regime. For the direct collision the factor is $(75/86)^2=0.76$ and lowers 0.59 to 0.45. For the chain it is $(28/39)^2(75/103)^2=0.27$ and lowers 2.35 to 0.64. The chain suffers more because each of its steps has a mass ratio of only about 2.6, far from the assumed limit. The fourfold gain shrinks to 1.44 for this reason.

The opposite limit, nearly equal masses, gives a better guide here. Write $b/a=e^{\lambda}$. Dividing numerator and denominator of $k$ by $ab$ gives
\begin{equation}
k=\frac{4}{\left(e^{\lambda/2}+e^{-\lambda/2}\right)^2}
=\frac{1}{\cosh^2(\lambda/2)} .
\end{equation}
For small $x$, $\ln\cosh x\approx x^2/2$, so $\ln k=-2\ln\cosh(\lambda/2)\approx-\lambda^2/4$ and
\begin{equation}
k\approx e^{-\lambda^2/4}.
\end{equation}
An intermediate atom at the geometric mean splits $\lambda$ into two equal parts. The exponent of the chain is then $2(\lambda/2)^2/4=\lambda^2/8$, half the direct one. With $\lambda=\ln(75/11)=1.92$, this gives $e^{-0.92}=0.40$ for the direct collision and $e^{-0.46}=0.63$ for the chain. The exact values are 0.45 and 0.64. The chain is described better because its steps in $\lambda$ are smaller.

\section*{Alignment and losses at 1000 eV}

The fractions derived so far do not depend on the energy or on the distance between the atoms. Part (c) needs both, together with a law of force. The calculation uses the universal screened nuclear repulsion, in atomic units
\begin{equation}
V(r)=\frac{Z_1Z_2}{r}\sum_{i=1}^{4}c_i e^{-d_i r/\ell},
\qquad
\ell=\frac{0.8854}{Z_1^{0.23}+Z_2^{0.23}},
\end{equation}
with $c_i=0.18175$, 0.50986, 0.28022, 0.02817 and $d_i=3.1998$, 0.94229, 0.4029, 0.20162. A constant is subtracted from each pair force so that it vanishes at 2.35 angstrom and beyond; the resting atoms then do not push each other apart. Newton's equations are integrated for the three atoms alone.

\textbf{Overlap of the collisions.} With silicon and arsenic 2.35 angstrom apart and perfect alignment, arsenic receives 0.6413 of the energy, the same to four digits as for separate collisions. In this model the first collision is sufficiently complete before the second becomes strong.

\textbf{Misalignment.} Now let boron approach parallel to the silicon--arsenic line but displaced sideways from it. Arsenic receives 0.47 of the energy at an offset of 0.02 angstrom and 0.01 at 0.10 angstrom. The chain falls to the head-on direct value, 0.446, at 0.022 angstrom. The direct collision is far more tolerant: at an offset of 0.20 angstrom arsenic recoils at 41 degrees to the incoming direction and still receives 0.25, in agreement with $0.446\cos^2 41^\circ$.

The chain is sensitive because the distance between the atoms acts as a lever. If silicon recoils at an angle $\varphi$ to the line, its path passes the centre of arsenic at the distance $D\sin\varphi$, where $D$ is the separation. With $D=2.35$ angstrom, an angle of 5 degrees already produces a miss distance of 0.20 angstrom, ten times the offset of 0.02 angstrom considered above. A small sideways shift of the arsenic atom itself is not magnified in this way and matters much less. The critical alignment is that of boron's path with the silicon atom.

Thermal motion sets a natural scale for comparison. In the Debye model, a vibration of frequency $\omega$ contributes $(1+2n)/(2M\omega)$ to the mean square displacement along one axis, where $M$ is the mass of silicon in electron masses and $n=1/(e^{\omega/k_BT}-1)$. Averaging with the weight $3\omega^2/\omega_D^3$ up to $\omega_D=k_B\Theta$ gives
\begin{equation}
\langle x^2\rangle=\frac{3}{Mk_B\Theta}
\left[\frac14+\frac{T^2}{\Theta^2}\int_0^{\Theta/T}\frac{y\,dy}{e^y-1}\right].
\end{equation}
With a rough Debye temperature $\Theta=540$ K and $T=300$ K, the root mean square displacement is 0.076 angstrom. This is more than three times the offset at which the advantage disappears.

\textbf{Binding and drag.} A silicon atom in a crystal spends energy on leaving its site. A rough figure is 15 eV. It also loses energy to electrons on its way. The Lindhard--Scharff estimate for silicon moving at speed $v$ through silicon with $N$ atoms per unit volume is, in atomic units,
\begin{equation}
S=8\pi N v\,\frac{Z^{7/6}\,Z}{(2Z^{2/3})^{3/2}}
=2\sqrt2\,\pi N v\,Z^{7/6},
\qquad Z=14 .
\end{equation}
At the silicon energy of 810 eV, and over the full 2.35 angstrom, the loss is 5.9 eV. If both losses are taken from silicon before it strikes arsenic, the fraction becomes
\begin{equation}
0.6413-0.7918\cdot\frac{15+5.9}{1000}=0.625 .
\end{equation}
The chain keeps its advantage. The cost of removing arsenic from its own site is left out of both routes. The use of mass numbers matters less still: changing each mass by up to 0.2 percent shifts the chain fraction by at most about 0.001.

\textbf{The real implant.} An energy of 1000 eV is a rough typical value for a shallow boron implant, and 2.35 angstrom is a rough bond length in silicon. Of the departures from the ideal case estimated here, misalignment is the most severe. Sideways offsets between boron's path and the silicon atom, of the size of the thermal displacements, can take the arsenic fraction from 0.64 to a few hundredths or less, whereas the estimated binding and drag lower it by less than 0.02. The 64 percent is therefore what a well-aligned sequence can deliver, not an average over the collisions in an implant. The three-atom model also omits chemical bonding during the motion and the forces of all other lattice atoms, so its offsets are estimates. At lower implant energies the fixed binding cost takes a larger share of $E$, and the ideal fractions become less reliable. The values used here are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Masses B, Si, As: 11, 28, 75 u
Boron energy: 1000 eV
Si-As distance: 2.35 angstrom
Direct fraction B to As: 0.4462
Fraction B to Si: 0.8100
Fraction Si to As: 0.7918
Chain fraction B to Si to As: 0.6413
Chain over direct, energy ratio: 1.4374
Chain over direct, velocity ratio: 1.1989
Direct: As energy 446.2 eV
Direct: B energy left 553.8 eV
Chain: Si energy after first hit 810.0 eV
Chain: final B energy 190.0 eV
Chain: final Si energy 168.7 eV
Chain: final As energy 641.3 eV
Final B velocity / initial B velocity: -0.4359
Final Si velocity / initial B velocity: -0.2574
Final As velocity / initial B velocity: 0.3067
Best intermediate mass: 28.72 u
Chain fraction at best mass: 0.6415
Trajectory, direct fraction: 0.4462
Trajectory, chain 6 angstrom apart: 0.6413
Trajectory, chain at real distance: 0.6413
Trajectory, intermediate of 120 u: 0.2913
Direct fraction at offset 0.20 angstrom: 0.2545
Recoil angle at that offset: -41.0 degrees
Chain fraction at offset 0.02 angstrom: 0.4734
Chain fraction at offset 0.10 angstrom: 0.0092
Offset where chain equals direct: 0.022 angstrom
Temperature: 300 K
Rough Debye temperature of Si: 540 K
Thermal rms displacement, one axis: 0.076 angstrom
Rough binding loss of Si: 15 eV
Electronic loss of Si over one bond: 5.9 eV
Chain fraction after overlap and both losses: 0.6248
Largest change for 0.2 percent mass errors: 0.00117
\end{verbatim}
